\section*{Measuring the Kardar-Parisi-Zhang nonlinearity from the growth speed of tilted surfaces}

\section{Definitions and conventions}

A surface without overhangs has height $h(\mathbf x,t)$ above a fixed reference plane. The Kardar-Parisi-Zhang (KPZ) equation is
\begin{equation}
\partial_t h=F+\nu\nabla^2h+\frac{\lambda}{2}|\nabla h|^2+\eta ,
\label{kpz}
\end{equation}
where $F$ is a constant rate, $\nu>0$ the smoothing coefficient and $\lambda$ the nonlinearity. Since slopes are dimensionless, $\lambda$ is a speed. The noise is Gaussian with zero mean and
\begin{equation}
\langle\eta(\mathbf x,t)\eta(\mathbf x',t')\rangle
=2D\,C(\mathbf x-\mathbf x')\,\delta(t-t').
\label{noise}
\end{equation}
It is white in time and statistically the same everywhere.

With spatially white noise the mean of $|\nabla h|^2$ diverges at short distances, so a cutoff is needed. I keep the Fourier modes with $|\mathbf k|\le k_c$. The projection $P$ onto these modes acts on $|\nabla h|^2$ and on $\eta$. It commutes with derivatives and translations, and it leaves constants unchanged.

A mean slope $\mathbf m$ is imposed by writing
\begin{equation}
h(\mathbf x,t)=\mathbf m\cdot\mathbf x+g(\mathbf x,t),
\label{tilt}
\end{equation}
with $g$ periodic. A bar denotes the average over one period. The growth speed is $v(\mathbf m)=d\langle\bar g\rangle/dt$, measured along the height axis and not along the tilted normal. The surface starts from $g=0$ for every $\mathbf m$; a random start also serves if its law is translation invariant and independent of $\mathbf m$. The claim is
\begin{equation}
v(\mathbf m)=v(0)+\frac{\lambda}{2}|\mathbf m|^2 .
\label{claim}
\end{equation}

\section{Simplest case: a smooth plane}

Without noise, $g$ stays uniform. Then $\nabla^2h=0$ and $|\nabla h|^2=m^2$, so \eqref{kpz} gives $v=F+\lambda m^2/2$ at once.

Geometry supplies one origin of the term. Let a film grow at the same speed $v_n$ along its local normal everywhere. A plane at angle $\theta$ to the reference has $m=\tan\theta$. In time $dt$ it moves $v_n\,dt$ along its normal, hence $v_n\,dt/\cos\theta$ along the height axis:
\begin{equation}
v=v_n\sqrt{1+m^2}
=v_n\left(1+\frac{m^2}{2}-\frac{m^4}{8}+\cdots\right).
\label{conformal}
\end{equation}
Comparison with the parabola gives $\lambda=v_n$. The thickness along the normal does not depend on $m$; the effect appears when heights are compared along one common axis.

The smooth plane leaves a question open. A rough surface already gains speed from its own slopes. If a tilt changed that gain, the measured curvature would not be $\lambda$.

\section{Adding noise}

Insert \eqref{tilt} into the equation. Since $\nabla h=\mathbf m+\nabla g$,
\begin{equation}
|\nabla h|^2=m^2+2\mathbf m\cdot\nabla g+|\nabla g|^2 .
\end{equation}
The first two terms pass through $P$ unchanged, because $g$ contains retained modes alone. Therefore
\begin{equation}
\partial_tg=F+\nu\nabla^2g+\frac{\lambda}{2}P|\nabla g|^2
+\lambda\mathbf m\cdot\nabla g+\frac{\lambda m^2}{2}+P\eta .
\label{geq}
\end{equation}
Average over a period and over the noise. Derivatives of periodic functions integrate to zero, and the noise has zero mean:
\begin{equation}
v(\mathbf m)=F+\frac{\lambda m^2}{2}
+\frac{\lambda}{2}\big\langle\overline{|\nabla g|^2}\big\rangle_{\mathbf m}.
\label{speed}
\end{equation}
It remains to show that the last average is independent of $\mathbf m$.

The term $\lambda\mathbf m\cdot\nabla g$ carries the surface pattern sideways, which suggests a moving coordinate:
\begin{equation}
g(\mathbf x,t)=G(\mathbf y,t)+\frac{\lambda m^2}{2}t,
\qquad \mathbf y=\mathbf x+\lambda\mathbf m t .
\label{shear}
\end{equation}
At fixed $\mathbf x$, the chain rule gives
\begin{equation}
\partial_tg=\partial_tG+\lambda\mathbf m\cdot\nabla G
+\frac{\lambda m^2}{2},
\end{equation}
while $\nabla g=\nabla G$. In \eqref{geq} the transport terms cancel, and so do the constants $\lambda m^2/2$. What is left is
\begin{equation}
\partial_tG=F+\nu\nabla^2G+\frac{\lambda}{2}P|\nabla G|^2+P\eta',
\quad \eta'(\mathbf y,t)=\eta(\mathbf y-\lambda\mathbf m t,t).
\end{equation}
This is the untilted equation with a shifted noise, whose covariance is
\begin{align}
\langle\eta'(\mathbf y,t)\eta'(\mathbf y',t')\rangle
&=2D\,C\big(\mathbf y-\mathbf y'-\lambda\mathbf m(t-t')\big)\delta(t-t')
\nonumber\\
&=2D\,C(\mathbf y-\mathbf y')\delta(t-t').
\end{align}
The second line holds because the delta function sets $t=t'$. A Gaussian noise is fixed by its mean and covariance, so $\eta'$ and $\eta$ have the same law. The initial laws agree too. Hence $G$ has the statistics of the untilted surface, the last term of \eqref{speed} does not depend on $\mathbf m$, and \eqref{claim} follows. Neither a steady state nor a large system was assumed.

If the nonlinearity is anisotropic, $\frac12\nabla h\cdot\Lambda\nabla h$ with a symmetric matrix $\Lambda$, the same steps work with $\mathbf y=\mathbf x+\Lambda\mathbf m t$. The speed change is then $\frac12\mathbf m\cdot\Lambda\mathbf m$, and tilts in several directions give the components of $\Lambda$.

\paragraph{Tests of this stage.}
Take one dimension with $\nu=D=1$ and $\lambda=3$. First, both sides of \eqref{shear} were integrated separately for $m=0.7$ under a smooth forcing made of two travelling waves, shifted as $\eta'$ requires. The largest difference in any Fourier mode was $1.2\times10^{-12}$, so the signs in the shear are right.

Second, 300 noisy surfaces of length $L=20$ with ten positive modes were grown from a flat start at each slope, with independent noise. The spatially uniform noise mode, which has zero mean, was left out to reduce scatter. For $m=1$ the predicted speed change is $3\times1^2/2=1.5$. Averaged from the start to $t=1$ it was $1.509\pm0.015$, and to $t=20$ it was $1.505\pm0.007$. For $m=0.5$ the prediction is $0.375$, and the run to $t=20$ gave $0.369\pm0.008$. The uncertainties are standard errors. The $m=1$ run to $t=20$ gives $\lambda=3.009\pm0.015$.

\section{A noise that remembers}

The proof used the delta function in time. If the covariance were $C(\mathbf x-\mathbf x')K(t-t')$ with finite memory, the shift $\lambda\mathbf m(t-t')$ would survive and the tilted surface would see a different noise. The extreme case is a forcing that never changes, $\eta=A\cos kx$ in one dimension.

For small $A$, let $g_1$ be the steady profile of first order in $A$. From \eqref{geq},
\begin{equation}
0=\nu g_1''+\lambda m g_1'+A\cos kx .
\end{equation}
Put $g_1=\operatorname{Re}(a e^{ikx})$. Then $(-\nu k^2+i\lambda mk)a+A=0$, so $a=A/(\nu k^2-i\lambda mk)$ and
\begin{equation}
\overline{(g_1')^2}=\frac{k^2|a|^2}{2}
=\frac{A^2}{2(\nu^2k^2+\lambda^2m^2)} .
\end{equation}
The spatial average of \eqref{geq} gives, to second order in $A$,
\begin{equation}
v=F+\frac{\lambda m^2}{2}
+\frac{\lambda A^2}{4(\nu^2k^2+\lambda^2m^2)} .
\end{equation}
The tilt sweeps the surface pattern past the fixed forcing, which weakens the response and lowers the roughness gain. For small $m$ the last term is
\begin{equation}
\frac{\lambda A^2}{4\nu^2k^2}
\left(1-\frac{\lambda^2m^2}{\nu^2k^2}+\cdots\right).
\end{equation}
Collecting the coefficient of $m^2/2$ gives the apparent nonlinearity
\begin{equation}
\lambda_{\rm app}=\lambda\left(1-\frac{\lambda^2A^2}{2\nu^4k^4}\right).
\label{static}
\end{equation}

A check that does not expand in $A$ uses $W=e^{\lambda h/2\nu}$. Its second derivative is
\begin{equation}
W_{xx}=\left(\frac{\lambda}{2\nu}h_{xx}
+\frac{\lambda^2}{4\nu^2}h_x^2\right)W ,
\end{equation}
so without cutoff and with $F=0$ the KPZ equation becomes linear:
\begin{equation}
W_t=\nu W_{xx}+\frac{\lambda A}{2\nu}\cos(kx)\,W .
\end{equation}
Write $W=e^{\lambda mx/2\nu}\phi$ with $\phi$ periodic; this replaces $\partial_x$ by $\partial_x+\lambda m/2\nu$. If $E$ is the largest growth rate of $\phi$, then $h=(2\nu/\lambda)\ln W$ rises at speed $2\nu E/\lambda$. For $A=0$ the uniform $\phi$ gives $E=\lambda^2m^2/4\nu$ and $v=\lambda m^2/2$, as it should.

For $\nu=k=1$, $\lambda=3$ and $A=0.05$, diagonalization at slopes 0 and 0.02 gives a loss of apparent $\lambda$ of $1.110\%$; \eqref{static} gives $9\times0.0025/2=1.125\%$. For $A=1$ the expansion is useless, since its correction is $-4.5$. The eigenvalue then gives $\lambda_{\rm app}/\lambda=0.118$. A measurement at small tilts on a surface driven by such a fixed pattern would miss most of the nonlinearity.

\section{Is the curvature the same nonlinearity?}

A lattice model or a real process comes with a speed function $v(m)$, not with equation \eqref{kpz}. On large scales, the local speed at slope $m+\partial_xg$ may be expanded:
\begin{equation}
v(m+\partial_xg)=v(m)+v'(m)\partial_xg
+\frac12v''(m)(\partial_xg)^2+\cdots .
\end{equation}
The quadratic term identifies $\lambda=v''(m)$, and at zero tilt $\lambda=v''(0)$. This identification can be tested through an effect that contains $\lambda$ but no tilt.

\subsection{The speed of a finite surface}

Take one dimension, spatially white noise, and $K$ positive modes. The slope $u=\partial_xg=\sum_ku_ke^{ikx}$ has no zero mode and obeys, at $m=0$,
\begin{equation}
u_t=\nu u_{xx}+\frac{\lambda}{2}\partial_xP(u^2)+\partial_xP\eta .
\end{equation}
Leave out the nonlinear term for a moment. The noise amplitude in one mode has strength $2D/L$, so
\begin{equation}
\frac{d}{dt}\langle|u_k|^2\rangle
=-2\nu k^2\langle|u_k|^2\rangle+\frac{2Dk^2}{L},
\qquad \langle|u_k|^2\rangle_{\rm st}=\frac{D}{\nu L}.
\end{equation}
The stationary law is Gaussian, with weight $\exp[-(\nu/2D)\int u^2dx]$. The nonlinear term preserves it for two reasons. First, it conserves $\int u^2dx$: since $Pu=u$,
\begin{equation}
\int u\,\partial_xP(u^2)\,dx=\int u\,\partial_x(u^2)\,dx
=\frac23\int\partial_x(u^3)\,dx=0 .
\end{equation}
Second, it conserves volume in the space of modes. Its part in $\dot u_k$ is $\frac{\lambda}{2}ik\sum_qu_qu_{k-q}$, whose derivative with respect to $u_k$ is $i\lambda k u_0=0$. A flow that conserves both volume and the exponent leaves the weight unchanged.

Summing over the $2K$ nonzero modes gives
\begin{equation}
\langle u^2\rangle=\frac{2KD}{\nu L},\qquad
v_L=F+\frac{\lambda DK}{\nu L}.
\end{equation}
For the noisy surfaces above, $v_L-F=3\times10/20=1.5$; between $t=10$ and $t=20$ the untilted runs gave $1.512\pm0.008$.

Now let the cutoff be a fixed spacing $b$, so that $2K+1=L/b$. Then $2K/L=1/b-1/L$ and
\begin{equation}
v_L-v_\infty=-\frac{\lambda D}{2\nu L}.
\label{finite}
\end{equation}
The missing zero mode costs a finite surface part of its roughness gain.

\subsection{A lattice model}

In the single-step model neighbouring heights differ by $\sigma_i=\pm1$ at unit spacing, and every local minimum rises by 2 at unit rate. On a ring, a configuration is left through its $(-,+)$ pairs and entered through its $(+,-)$ pairs. The two kinds are equally numerous, so all configurations with a given slope are equally likely in the steady state. With $L(1\pm m)/2$ up and down steps, a given neighbouring pair is $(-,+)$ with probability
\begin{equation}
\frac{1}{L(L-1)}\,\frac{L(1-m)}{2}\,\frac{L(1+m)}{2}
=\frac{L}{L-1}\,\frac{1-m^2}{4}.
\end{equation}
Multiplying by the rise of 2 gives
\begin{equation}
v_L(m)=\frac{L}{L-1}\,\frac{1-m^2}{2},\qquad
v_L''(0)=-\frac{L}{L-1}\to-1 .
\end{equation}
Here $\lambda$ is negative: a tilted surface has fewer minima and grows more slowly.

For large $L$ the untilted steps are independent with unit variance, so $D/\nu=1$. With $\lambda=-1$, \eqref{finite} predicts $L(v_L-v_\infty)\to+1/2$. The speed formula gives $\frac12\left(\frac{L}{L-1}-1\right)=\frac{1}{2(L-1)}$, which agrees at large $L$. Solving the master equation numerically for rings of up to 12 sites, without assuming equal weights, and extrapolating in $1/L$ gave $\lambda=-1.004$ from the tilt. The finite-size coefficient was $0.498$, against $0.502$ predicted from that $\lambda$. On the ring of 12 sites itself the curvature is $-1.091$, so a small lattice needs the extrapolation.

\section{Deposition on sloped facets}

Slopes can be supplied by long V-grooves with flat walls at angles $\pm\theta$. Let the gas be so dilute that molecules cross a groove without collisions. They arrive isotropically, stick with probability $s$, and otherwise leave in a diffuse (cosine) distribution. A flat wafer receives flux $J$ and grows at $v_n$.

For walls of length $\ell$ the opening is $2\ell\cos\theta$ wide, and every entering molecule meets a wall. The direct flux averaged over the walls is therefore $J\cos\theta$. Let $f(r)$ be the fraction of arrivals that the opposite wall blocks at position $r$; its average is $1-\cos\theta$. By reciprocity, $f(r)$ is also the weight with which the opposite wall sends molecules to $r$. The blocking is of order $m^2$, so the re-emitted flux is $(1-s)Jf$ to that order, and the total arrival is
\begin{equation}
J(1-f)+(1-s)Jf=J(1-sf).
\end{equation}
With $1-\cos\theta\simeq m^2/2$, the mean normal speed is $v_n(1-sm^2/2)$. The factor $1/\cos\theta\simeq1+m^2/2$ converts it to the height axis:
\begin{equation}
v=v_n\left[1+(1-s)\frac{m^2}{2}+\cdots\right],
\qquad \lambda_{\rm groove}=(1-s)v_n .
\label{groove}
\end{equation}
For $s\to0$ this is the conformal result. For $s=1$ everything that enters the opening stays, the mean height grows as on a flat wafer, and the slope dependence vanishes. Because shadowing is nonlocal, \eqref{groove} belongs to this groove geometry; an unbounded tilted plane with nothing to block its view of the gas gives $\lambda=v_n$. A single long facet rising from a wide flat wafer lies between the two: the floor blocks a fraction $(1-\cos\theta)/2$ of its flux, half the average for the groove, so $\lambda=(1-s/2)v_n$. A numerical solution of the flux equation on the walls, at slope 0.1, gave $\lambda_{\rm groove}/v_n=0.947$ for $s=0.05$ and $0.497$ for $s=0.5$, against $0.95$ and $0.50$.

\subsection{Numbers for silicon dioxide}

Take low-pressure deposition from TEOS with rough typical values: $v_n=10$ nm/min, 1000 K, 0.5 Torr, $s=0.05$ and an activation energy of 1.9 eV. The pressure is that of the whole gas, while $s$ belongs to the depositing species, assumed to be a very small part of it; otherwise the growth would be far faster than 10 nm/min. The facets are 10 $\mu$m wide and share one wafer. The grooves are taken to be isolated, so that the same flux $J$ reaches them and the flat reference. The flux equation gives these model speeds:
\begin{center}
\begin{tabular}{lccccc}
slope & 0 & 0.1 & 0.2 & 0.3 & 0.4\\
$v$ (nm/min) & 10.000 & 10.047 & 10.188 & 10.417 & 10.729
\end{tabular}
\end{center}
The facet of slope 0.4 alone gives $2\times0.729/0.16=9.1$ nm/min. A straight line in $m^2$ through all five points also gives $\lambda=9.11$ nm/min. Adding an $m^4$ term gives 9.49 nm/min ($1.58\times10^{-10}$ m/s), close to $(1-s)v_n=9.50$ nm/min. The plain parabola is about 4\% low because these slopes are not small enough for it. If the slight rounding of the ridges during growth is neglected, after 60 min the facet of slope 0.2 has gained on average $(10.188-10)\times60\simeq11.3$ nm more height than a flat region; the simplest estimate, $v_nm^2t/2$, gives 12.0 nm.

\subsection{What a real wafer adds}

For isolated grooves, temperature is the most serious of the effects sized here. At the assumed activation energy, 1 K changes the rate by 2.2\%, or 0.22 nm/min. If the facet of slope 0.4 is 1 K warmer than the flat reference, the error in $\lambda$, estimated with the flat-wafer rate, is $2\times0.223/0.16\simeq2.8$ nm/min, some 29\% of the value sought. Facets close together on one wafer are therefore preferable to separate wafers. A rate difference tied to position is also a static forcing, which the theorem excludes.

Fine roughness matters less. Add random slopes $p_x,p_y$ of variance $\sigma^2$ each, with a law independent of $m$, to the conformal speed. Its curvature at $m=0$ is
\begin{equation}
v_n\left\langle\frac{1+p_y^2}{(1+p_x^2+p_y^2)^{3/2}}\right\rangle
\simeq v_n\left\langle1-\frac32p_x^2-\frac12p_y^2\right\rangle
=v_n(1-2\sigma^2).
\end{equation}
A total rms slope of 0.1 means $\sigma^2=0.005$ and a reduction of 1\%. The sign depends on the assumed law. If the roughness instead belongs to the facet and turns with it, its extra area multiplies the speed in \eqref{conformal} by about $1+\sigma^2$, and $\lambda$ is 0.5\% larger than $v_n$. In either case the tilt measures the effective $\lambda$, not the bare geometrical one.

Shot noise is negligible. If units of volume $\Omega=0.045$ nm$^3$ arrive independently, an area $S$ collects $N=Svt/\Omega$ of them with fluctuation $\sqrt N$. The speed error is $\Omega\sqrt N/(St)=\sqrt{\Omega v/(St)}$, or $9\times10^{-5}$ nm/min for 1 $\mu$m$^2$ and one hour. For an assumed molecular diameter of 0.5 nm the mean free path is about 0.2 mm. The input values for these estimates are set in the program. TEOS itself is larger, about 0.75 nm to judge by its liquid density, and in a gas of such molecules the path is about 0.08 mm. That is still about four times the groove opening, so the collisionless flux model is a fair but not a wide-margin approximation.

A long mean free path does not ensure that $J$ is the same everywhere. A scarce species must diffuse to the wafer, and a grooved region takes up more of it per unit of wafer area. With mean free path $\ell_{\rm mfp}$ and mean molecular speed $\bar c$, the diffusion coefficient is about $\ell_{\rm mfp}\bar c/3$ and the uptake velocity about $s\bar c/4$. Their ratio, $4\ell_{\rm mfp}/3s$, is 2 to 5 mm here. A single groove is far narrower and lowers its own flux very little, changing $\lambda$ by a percent or so. A grooved patch a millimetre wide can lose tens of percent of the measured $\lambda$, as much as a 1 K offset, and wider patches lose more. Equation \eqref{groove} and the table hold for patterned regions much narrower than this length.

\section*{Values computed for the example and the checks}
\begin{verbatim}
KPZ tests, dimensionless: nu, lambda, D = 1.0 3.0 1.0
shear identity, slope 0.7: largest mode error 1.2e-12
stochastic runs: L = 20.0, positive modes = 10, members = 300
  m=0.5, t= 1.0: speed change 0.3996 +- 0.0151, lambda m^2/2 = 0.3750
  m=0.5, t=10.0: speed change 0.3763 +- 0.0096, lambda m^2/2 = 0.3750
  m=0.5, t=20.0: speed change 0.3686 +- 0.0075, lambda m^2/2 = 0.3750
  m=1.0, t= 1.0: speed change 1.5091 +- 0.0152, lambda m^2/2 = 1.5000
  m=1.0, t=10.0: speed change 1.5081 +- 0.0098, lambda m^2/2 = 1.5000
  m=1.0, t=20.0: speed change 1.5046 +- 0.0074, lambda m^2/2 = 1.5000
  lambda from m=1, last time: 3.009 +- 0.015
  untilted late speed minus F: 1.5118 +- 0.0075, Gaussian-slope formula 1.5000
static forcing, k=1, A=0.05: loss of apparent lambda 1.110 %, formula 1.125 %
static forcing, k=1, A=1: apparent/true lambda = 0.1179
single-step model: speed at L=12, m=0: 0.54545; L to infinity: 0.50005
  lambda from tilt 1/2: L=12 -1.0909, L to infinity -1.0043
  slope spectrum D/nu: 1.0001
  L*(v_L - v_inf): found 0.4981, from tilt lambda 0.5022
V-grooves, slope 0.1: lambda / normal speed, against 1 - sticking
  sticking 0.00: 0.9975, 1.0000
  sticking 0.05: 0.9474, 0.9500
  sticking 0.50: 0.4973, 0.5000
  sticking 1.00: -0.0000, 0.0000
example: normal speed 10.0 nm/min, time 60.0 min, sticking 0.05
  T 1000.0 K, p 0.5 Torr, activation 1.9 eV, facet 10.0 um
  slope 0.0: vertical speed 10.0000 nm/min
  slope 0.1: vertical speed 10.0474 nm/min
  slope 0.2: vertical speed 10.1879 nm/min
  slope 0.3: vertical speed 10.4172 nm/min
  slope 0.4: vertical speed 10.7285 nm/min
  lambda: parabolic fit 9.108, with quartic term 9.485, (1-s)v_n 9.500 nm/min
  lambda with quartic term: 1.581e-10 m/s
  extra height at slope 0.2: 11.28 nm; lambda=v_n parabola 12.00 nm
  conformal, slope 0.4: full change 0.7703, parabola 0.8000 nm/min
  rms local slope 0.1: lambda/v_n 0.9902, formula 0.9900
  1 K between facets: rate 2.23 %, lambda error at slope 0.4: 2.78 nm/min
  SiO2 unit volume 0.0453 nm^3; shot-noise speed error on 1.0 um^2: 8.7e-05 nm/min
  gas mean free path (diameter 0.5 nm): 186 um
\end{verbatim}
